\section*{WKB current ratio of a ferroelectric tunnel junction with two barrier heights}

\section*{Problem}

A ferroelectric film between two metal electrodes is thin enough for electrons to tunnel through it. Reversing the polarization changes the height of the tunnel barrier. Model the barrier as rectangular, with height $\phi_H=1.1$ eV in one state and $\phi_L=0.9$ eV in the other, both measured from the Fermi level. The thickness is $d=3$ nm in both states, and the electron in the barrier has the free-electron mass $m$.

\begin{enumerate}
\item Find the ratio $R$ of the low-barrier to the high-barrier current in the leading WKB approximation at low bias.
\item Find how the ratio changes when wave matching at the electrodes, transverse motion, bias, temperature and the shape of the barrier are considered.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item At low bias the current is carried by electrons near the Fermi level. What equation does their wave function obey inside the barrier?
\item A ratio needs only the difference of two exponents. Keep several digits until the subtraction is done.
\item An electron moving obliquely has less energy in its motion across the film. What does this do to its decay constant?
\item For the barrier shape, ask what happens to the average of the square root of the height, not to the average height.
\end{enumerate}

\section*{Solution}

\subsection*{The leading WKB ratio}

For an electron at the Fermi level moving normal to the film, the Schr\"odinger equation in the barrier is
\begin{equation}
\psi''=\kappa^2\psi,\qquad \kappa=\beta\sqrt{\phi},\qquad \beta=\frac{\sqrt{2m}}{\hbar}.
\end{equation}
Put $\psi=e^{S}$. Then $\psi''=(S''+S'^2)e^S$, so $S''+S'^2=\kappa^2$. The leading WKB step drops $S''$ and gives $S'=\pm\kappa$. The wave that decays from the injecting electrode has $S'=-\kappa$, so its amplitude falls by $e^{-\kappa d}$ across the film. The transmission probability goes as the squared amplitude:
\begin{equation}
T\simeq e^{-2\kappa d}.
\end{equation}
In a flat barrier $\kappa$ is constant and $S''=0$, so the decay law inside is not approximate. What this estimate omits is the matching of the waves at the two abrupt faces, which supplies a prefactor.

If the two states share the same prefactor, it cancels from the current ratio:
\begin{equation}
R=\frac{e^{-2\kappa_L d}}{e^{-2\kappa_H d}}
=\exp\!\left[2\beta d\left(\sqrt{\phi_H}-\sqrt{\phi_L}\right)\right].
\label{ratio}
\end{equation}
The exponent is positive because the low barrier carries the larger current.

With energies in eV and lengths in nm, $\beta=5.1232$ nm$^{-1}$eV$^{-1/2}$. Hence
\begin{align}
\kappa_H&=5.1232\sqrt{1.1}=5.3732\ \mathrm{nm^{-1}}, & 2\kappa_Hd&=32.239,\\
\kappa_L&=5.1232\sqrt{0.9}=4.8603\ \mathrm{nm^{-1}}, & 2\kappa_Ld&=29.162.
\end{align}
The transmissions are $T_H=1.0\times10^{-14}$ and $T_L=2.2\times10^{-13}$. The difference of the exponents, taken before rounding, is $\ln R=3.0778$, so
\begin{equation}
R=e^{3.0778}=21.7\approx 22 .
\end{equation}

A hand estimate shows where this comes from. Let $\bar\phi=(\phi_H+\phi_L)/2$ and $\Delta\phi=\phi_H-\phi_L$. Since
\begin{equation}
\sqrt{\phi_H}-\sqrt{\phi_L}=\frac{\Delta\phi}{\sqrt{\phi_H}+\sqrt{\phi_L}}
\simeq\frac{\Delta\phi}{2\sqrt{\bar\phi}},
\end{equation}
we obtain, with $\bar\kappa=\beta\sqrt{\bar\phi}$,
\begin{equation}
\ln R\simeq\bar\kappa d\,\frac{\Delta\phi}{\bar\phi}
=5.1232\times3\times\frac{0.2}{1.0}=3.074 .
\end{equation}
A height change of 20\% is multiplied by $\bar\kappa d\approx15$ before it enters the exponential. The ratio tends to 1 as $\Delta\phi\to0$. Equation (\ref{ratio}) also tends to 1 as $d\to0$, but there the barrier is no longer opaque and $T\simeq e^{-2\kappa d}$ has lost its basis.

\subsection*{Matching at the electrodes}

Let the Fermi level lie $E=5$ eV above the band bottom in both electrodes, so that $k=\beta\sqrt E$ there. Write the wave as
\begin{equation}
\psi=\begin{cases}
e^{ikx}+re^{-ikx}, & x<0,\\
Ce^{-\kappa x}+De^{\kappa(x-d)}, & 0<x<d,\\
te^{ik(x-d)}, & x>d.
\end{cases}
\end{equation}
Continuity of $\psi$ and $\psi'$ at $x=d$ gives
\begin{equation}
Ce^{-\kappa d}+D=t,\qquad -Ce^{-\kappa d}+D=\frac{ik}{\kappa}t .
\end{equation}
Subtracting, $2Ce^{-\kappa d}=t(\kappa-ik)/\kappa$. At $x=0$ the term $De^{-\kappa d}$ is smaller than $C$ by a factor of order $e^{-2\kappa d}$ and is dropped:
\begin{equation}
1+r=C,\qquad ik(1-r)=-\kappa C .
\end{equation}
Inserting $r=C-1$ in the second equation gives $2ik=(ik-\kappa)C$. Therefore
\begin{equation}
t=\frac{2\kappa}{\kappa-ik}\,\frac{2ik}{ik-\kappa}\,e^{-\kappa d}.
\end{equation}
The electrodes are alike, so $T=|t|^2$:
\begin{equation}
T=\frac{16k^2\kappa^2}{(k^2+\kappa^2)^2}e^{-2\kappa d}
=\frac{16E\phi}{(E+\phi)^2}e^{-2\kappa d}.
\end{equation}
The prefactor is 2.365 for the high barrier and 2.068 for the low one. It does not quite cancel, and the ratio becomes $21.71\times2.068/2.365\approx19.0$. Direct numerical integration of the Schr\"odinger equation for the two barriers gives 18.99.

\subsection*{Transverse motion}

Return to the exponential transmission without the matching factor. An electron at the Fermi level with wavevector $\mathbf k_\parallel$ along the film has energy $\hbar^2k_\parallel^2/2m$ in that motion. If $\mathbf k_\parallel$ is conserved and the mass is the same throughout, the barrier for the remaining motion is higher by this amount, and $\kappa$ is replaced by $s=\sqrt{\kappa^2+k_\parallel^2}$. Each transverse state contributes $e^2/h$ times its transmission for each spin, so the zero-bias conductance per area is
\begin{equation}
G=\frac{2e^2}{h}\int\frac{d^2k_\parallel}{(2\pi)^2}\,e^{-2ds}
=\frac{2e^2}{h}\,\frac1{2\pi}\int_\kappa^\infty s\,e^{-2ds}\,ds ,
\end{equation}
where $d^2k_\parallel=2\pi k_\parallel dk_\parallel$ and $k_\parallel dk_\parallel=s\,ds$ were used. The upper limit may be taken to infinity because large $s$ is exponentially suppressed. Integration by parts gives
\begin{equation}
\int_\kappa^\infty s\,e^{-2ds}ds=\left(\frac{\kappa}{2d}+\frac1{4d^2}\right)e^{-2\kappa d},
\end{equation}
and hence
\begin{equation}
G=\frac{2e^2}{h}\,\frac{1}{4\pi d}\left(\kappa+\frac1{2d}\right)e^{-2\kappa d}.
\end{equation}
With $1/(2d)=0.1667$ nm$^{-1}$ the ratio is
\begin{equation}
\frac{G_L}{G_H}=21.71\times\frac{4.8603+0.1667}{5.3732+0.1667}=19.7 .
\end{equation}
The higher barrier admits a slightly wider range of $k_\parallel$, which offsets a little of its disadvantage. The conductances are $G_H=1.1\times10^{-5}$ S/cm$^2$ and $G_L=2.2\times10^{-4}$ S/cm$^2$.

\subsection*{Bias and temperature}

Let $E_x$ be the energy of motion across the film, measured from the emitter Fermi level, and $V$ the bias. The density of transverse states per area, for one spin, is $m/(2\pi\hbar^2)$ per unit energy. Integrating the Fermi functions of both electrodes over the transverse energy gives
\begin{equation}
J=\frac{em}{2\pi^2\hbar^3}\int dE_x\,T(E_x)\,
k_BT_0\ln\frac{1+e^{-E_x/k_BT_0}}{1+e^{-(E_x+eV)/k_BT_0}},
\end{equation}
with $T_0$ the temperature. The bias tilts the barrier, and the WKB exponent is
\begin{align}
\ln T&=-2\beta\int_0^d\sqrt{\phi-E_x-eVx/d}\;dx\nonumber\\
&=-\frac{4\beta d}{3eV}\left[(\phi-E_x)^{3/2}-(\phi-eV-E_x)^{3/2}\right],
\end{align}
where a negative bracket under a power $3/2$ is set to zero.

Take $V=0.1$ V. At 1 K the numerical ratio is 20.1, slightly above the zero-bias value 19.7. The reason lies in the slope of the transmission,
\begin{equation}
\gamma=\frac{d\ln T}{dE}=\frac{\beta d}{\sqrt\phi}=\frac{\kappa d}{\phi},
\end{equation}
which is 16.2 eV$^{-1}$ for the low barrier and 14.7 eV$^{-1}$ for the high one. Electrons in the bias window lie between $-eV/2$ and $+eV/2$ relative to the mean of the two Fermi levels, and the mean barrier height is $\phi$ from that same level. To leading order the window multiplies the current by
\begin{equation}
\frac1{eV}\int_{-eV/2}^{eV/2}e^{\gamma w}dw=\frac{\sinh(\gamma eV/2)}{\gamma eV/2}.
\end{equation}
This is 1.11 for the low barrier and 1.09 for the high one, enough to account for the rise.

Heat acts through the same slope: thermally excited electrons are weighted by $e^{\gamma E}$, which favours the state with the larger $\gamma$. Between 1 K and 300 K the current grows by a factor 1.37 for the low barrier and 1.28 for the high one, and the ratio rises to 21.4. Its closeness to 21.7 is a compensation: transverse motion lowers the ratio, while bias and heat raise it. The matching prefactor is not in this number. Electrons passing above the barrier carry a share of only $2\times10^{-4}$ of the low-barrier current, and less for the high barrier.

The current densities at 300 K are $1.6\times10^{-6}$ and $3.4\times10^{-5}$ A/cm$^2$. In a junction of 1 $\mu$m$^2$ they give 0.016 and 0.34 pA. A ratio near 20 therefore does not by itself make a cell that can be read quickly.

\subsection*{The shape of the barrier}

\paragraph{Image force.} An electron at distance $x$ from one electrode induces image charges. Opposite charges lie at distances $|2nd-2x|$ from it for all integers $n$, and like charges at $2|n|d$ for $n\neq0$. The images are induced by the electron itself, so the energy is half the charge times their potential. At $x=d/2$ the opposite charges are at $d,3d,5d,\dots$ and the like ones at $2d,4d,\dots$, two of each:
\begin{equation}
U=\frac12\,\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}\left(-\frac2d\right)\left(1-\frac12+\frac13-\cdots\right)
=-\frac{e^2\ln2}{4\pi\varepsilon_0\varepsilon_r d}.
\end{equation}
For an optical relative permittivity $\varepsilon_r=5$ this is $-0.067$ eV. The lowering is stronger towards the electrodes. Adding the full $U(x)$ to the rectangular barrier, with the square root set to zero where the sum is negative, multiplies the WKB transmission by 52 in the high state and 68 in the low state. The WKB ratio becomes 28. These numbers overstate the effect: the turning points lie less than 0.1 nm from the faces, where the potential varies too fast for WKB. Solving the Schr\"odinger equation for the same profile, cut off near the electrodes, gives gains of about 13 to 21 over the matched rectangular barrier and a ratio of 21 to 22, against 19.0 for that barrier.

A small uniform lowering $\delta$ shows the direction of the effect: it changes $\ln R$ by $\beta d\,\delta(\phi_L^{-1/2}-\phi_H^{-1/2})>0$. The size of the change needs the full profile, because the lowering is not small near the electrodes. The absolute currents are thus far less certain than their ratio. The classical image energy also diverges at the electrodes, where it cannot be trusted. If the barrier heights were obtained by fitting a rectangular model to measured currents, they already contain some of this lowering, and it should not be added again.

\paragraph{Built-in tilt.} Let the height be $\phi+\Delta u$ with $-\tfrac12<u<\tfrac12$. Since $\langle u\rangle=0$ and $\langle u^2\rangle=\tfrac1{12}$,
\begin{equation}
\left\langle\sqrt{\phi+\Delta u}\right\rangle\simeq
\sqrt\phi\left(1-\frac{\Delta^2\langle u^2\rangle}{8\phi^2}\right)
=\sqrt\phi\left(1-\frac{\Delta^2}{96\phi^2}\right).
\end{equation}
With $\Delta=0.5$ eV in both states the leading WKB ratio moves from 21.7 to 22.3. The result is even in $\Delta$. In leading WKB, and exactly for like electrodes, reversing the tilt at fixed mean height gives no contrast at zero bias; for unlike electrodes the matching prefactor adds a modest one. The exponential contrast comes from the change in mean height. Electrodes that screen the polarization charge unequally can provide such a change, because the potential steps at the two faces then differ in size.

\subsection*{Comparison with a real junction}

The parameters lie in the regime of ultrathin BaTiO$_3$ junctions, with films of a few nanometres and barriers of roughly 1 eV. The read field, $0.1$ V across 3 nm, is 0.33 MV/cm. Whether a read at this bias leaves the polarization unchanged depends on the switching field of the particular film, on its internal bias field and on the length of the pulse; the tunnelling model does not decide it. The free-electron mass is the assumption that matters most for the ratio among the effects computed here. Decay in an oxide is set by its band structure, and the first variation shows that halving or doubling the mass moves the leading WKB ratio from 21.7 to about 9 or 78; for the doubled mass, thermally excited electrons take over at 300 K and the leading WKB ratio no longer applies. Leakage through defects and uneven thickness are left out; a leakage path that is the same in both states would lower the ratio.

\section*{Variation 1: a different barrier mass}

\emph{Replace $m$ in the barrier by $m^*=0.5m$, then by $m^*=2m$, with heights and thickness held fixed.}

The mass enters the exponent of (\ref{ratio}) through $\beta\propto\sqrt{m^*}$, so
\begin{equation}
\ln R^*=\sqrt{\frac{m^*}{m}}\,\ln R,\qquad R^*=R^{\sqrt{m^*/m}} .
\end{equation}
For $m^*=0.5m$ this gives $\exp(0.7071\times3.0778)=8.8$. For $m^*=2m$ it gives $\exp(1.4142\times3.0778)=78$. A heavier mass improves the contrast, but it also reduces both tunnelling currents, because each exponent $2\kappa d$ grows by the same factor $\sqrt{m^*/m}$. These ratios hold only while electrons near the Fermi level carry the current. For $m^*=2m$ the exponents are 41.2 and 45.6, larger than $\phi/k_BT_0=34.8$ and 42.5 at 300 K. Thermally excited electrons near and above the barrier top then dominate, and the current integral of the bias section gives a ratio above $10^3$ instead of 78. The value 78 describes low temperature only.

\section*{Variation 2: a film thinner by one unit cell}

\emph{Reduce the thickness by 0.4 nm, about one unit cell of BaTiO$_3$, with both heights held fixed. Compare the ratio and the currents with those of the 3 nm film.}

The logarithm of $R$ is proportional to $d$, so
\begin{equation}
R(2.6\ \mathrm{nm})=\exp\!\left(3.0778\times\frac{2.6}{3.0}\right)=14.4 .
\end{equation}
The exponential factor in each current rises by $e^{2\kappa\times0.4\,\mathrm{nm}}$:
\begin{align}
\text{high barrier:}&\quad e^{2\times5.3732\times0.4}=74,\\
\text{low barrier:}&\quad e^{2\times4.8603\times0.4}=49 .
\end{align}
Thinning the film trades contrast for current. Both gains exceed the switching ratio of 21.7. In particular, the high-barrier state of the thinner film has a larger transmission than the low-barrier state of the thicker one, by the factor $74/21.7\approx3.4$. For these barriers, a fixed current threshold cannot distinguish the two states across junctions that differ by one unit cell in uniform thickness. This holds whenever the gain of the high-barrier state exceeds the switching ratio; junctions with a larger contrast, or a smaller spread in thickness, are not so restricted.

The values used here are listed in the numerical output below.

\section*{Computed values}
\begin{verbatim}
High barrier: 1.1 eV
Low barrier: 0.9 eV
Thickness: 3.0 nm
sqrt(2m)/hbar: 5.1232 nm^-1 eV^-1/2
kappa, high barrier: 5.3732 nm^-1
kappa, low barrier: 4.8603 nm^-1
2 kappa d, high barrier: 32.239 (no unit)
2 kappa d, low barrier: 29.162 (no unit)
WKB transmission, high barrier: 9.969e-15 (no unit)
WKB transmission, low barrier: 2.164e-13 (no unit)
ln R: 3.0778 (no unit)
ln R, linear hand estimate: 3.0739 (no unit)
R, leading WKB: 21.71 (no unit)
Electrode band depth: 5.0 eV
Matching prefactor, high: 2.365 (no unit)
Matching prefactor, low: 2.068 (no unit)
Ratio from Schroedinger equation: 18.99 (no unit)
Conductance, high barrier: 1.135e-05 S/cm2
Conductance, low barrier: 2.236e-04 S/cm2
Ratio with transverse motion: 19.70 (no unit)
Read bias: 0.1 V
Read field: 0.333 MV/cm
Temperature of use: 300 K
Current density, high, 300 K: 1.592e-06 A/cm2
Current density, low, 300 K: 3.411e-05 A/cm2
Current in 1 um2, high, 300 K: 0.0159 pA
Current in 1 um2, low, 300 K: 0.3411 pA
Heating gain 1 K to 300 K, high: 1.284 (no unit)
Heating gain 1 K to 300 K, low: 1.370 (no unit)
Ratio, transverse + bias, 1 K: 20.08 (no unit)
Ratio, transverse + bias, 300 K: 21.43 (no unit)
Over-barrier share, high, 300 K: 2.21e-06 (no unit)
Over-barrier share, low, 300 K: 2.36e-04 (no unit)
Optical relative permittivity: 5.0 (no unit)
Image energy at mid-barrier: -0.0665 eV
Image gain of current, high: 52.36 (no unit)
Image gain of current, low: 67.95 (no unit)
Ratio with image force: 28.17 (no unit)
Built-in tilt across barrier: 0.5 eV
Ratio with built-in tilt: 22.26 (no unit)
Ratio, barrier mass 0.5 m: 8.81 (no unit)
Ratio, barrier mass 2 m: 77.68 (no unit)
Thickness step: 0.4 nm
Ratio in film thinner by step: 14.40 (no unit)
Exponential gain from step, high: 73.6 (no unit)
Exponential gain from step, low: 48.8 (no unit)
\end{verbatim}
